\section*{Indium fraction for lattice matching InGaAs to InP}

\section*{The problem}

A transistor channel of $\mathrm{In}_x\mathrm{Ga}_{1-x}\mathrm{As}$ is to be grown on a thick (001) wafer of InP. The three binary crystals have the zinc-blende structure. Their cubic lattice constants at 300 K, taken as measured input data, are
\begin{align*}
a_{\mathrm{InAs}}&=0.60583\ \mathrm{nm},\\
a_{\mathrm{GaAs}}&=0.56533\ \mathrm{nm},\\
a_{\mathrm{InP}}&=0.58687\ \mathrm{nm}.
\end{align*}
Here $x$ is the fraction of cation sites that hold indium. The other cation sites hold gallium, and every anion site holds arsenic.

\begin{enumerate}
\item[(a)] Write the lattice constant $a(x)$ of the alloy, assuming that it changes by the same amount each time a gallium atom is replaced by indium.
\item[(b)] Decide whether the alloy can be matched to InP, and find the matching fraction $x_0$.
\item[(c)] Find the strain of a layer whose composition misses $x_0$. How far may $x$ stray if the strain is to stay below $10^{-3}$ in size? What strain results if $x_0$ is rounded to two decimals?
\item[(d)] Each lattice constant may be wrong by $0.0001$ nm. How many digits of $x_0$ are justified?
\end{enumerate}

\section*{Hints}

\begin{enumerate}
\item[(a)] Let the crystal have $N$ cation sites. Replacing all $N$ gallium atoms must turn GaAs into InAs.
\item[(b)] A straight line takes each value between its end values once.
\item[(c)] A coherent layer has no misfit dislocations: in the plane of the interface it takes the lattice constant of the substrate. Strain is the change of length divided by the unstrained length. Subtract $a(x_0)$ from $a(x)$ before inserting numbers.
\item[(d)] Differentiate $x_0$ with respect to each of the three lattice constants, and let the errors add in the worst way.
\end{enumerate}

\section*{Full solution}

\subsection*{(a) The lattice constant of the alloy}

Define the difference of the end values,
\begin{equation}
D=a_{\mathrm{InAs}}-a_{\mathrm{GaAs}}=0.04050\ \mathrm{nm}.
\end{equation}
If all replacements have equal effect, each adds $D/N$. At fraction $x$ there have been $xN$ of them, so
\begin{equation}
a(x)=a_{\mathrm{GaAs}}+xN\,\frac{D}{N}=a_{\mathrm{GaAs}}+xD .
\end{equation}
Inserting $D$ and collecting terms gives
\begin{equation}
a(x)=x\,a_{\mathrm{InAs}}+(1-x)\,a_{\mathrm{GaAs}} .
\label{vegard}
\end{equation}
This is Vegard's law. It returns GaAs at $x=0$ and InAs at $x=1$. Between these ends it rests on the assumption of equal effect, which is an approximation; the second variation examines it.

\subsection*{(b) The matching fraction}

The lattice constants are ordered as $a_{\mathrm{GaAs}}<a_{\mathrm{InP}}<a_{\mathrm{InAs}}$. The straight line therefore passes through $a_{\mathrm{InP}}$ at one fraction between 0 and 1. A substrate with a lattice constant outside this interval could not be matched by any composition.

Set $a(x_0)=a_{\mathrm{InP}}$:
\begin{equation}
a_{\mathrm{GaAs}}+x_0D=a_{\mathrm{InP}} .
\end{equation}
Subtract $a_{\mathrm{GaAs}}$ from both sides and divide by $D$, which is not zero:
\begin{equation}
x_0=\frac{a_{\mathrm{InP}}-a_{\mathrm{GaAs}}}{a_{\mathrm{InAs}}-a_{\mathrm{GaAs}}}
=\frac{0.02154\ \mathrm{nm}}{0.04050\ \mathrm{nm}}=0.5319 .
\label{x0}
\end{equation}
Substituting back,
\begin{equation}
0.5319\times0.60583\ \mathrm{nm}+0.4681\times0.56533\ \mathrm{nm}=0.58687\ \mathrm{nm},
\end{equation}
as required. InP lies slightly more than halfway from GaAs to InAs, so slightly more than half of the cations must be indium.

\subsection*{(c) The cost of a wrong composition}

The wafer is thick, so it is taken as unstrained. The coherent layer has in-plane lattice constant $a_{\mathrm{InP}}$, while its unstrained value is $a(x)$. Its in-plane strain, also called the misfit, is
\begin{equation}
f=\frac{a_{\mathrm{InP}}-a(x)}{a(x)} .
\label{fdef}
\end{equation}
Positive $f$ means that the layer is stretched. Since $a_{\mathrm{InP}}=a(x_0)$,
\begin{equation}
a_{\mathrm{InP}}-a(x)=(a_{\mathrm{GaAs}}+x_0D)-(a_{\mathrm{GaAs}}+xD)=-(x-x_0)D ,
\end{equation}
and therefore
\begin{equation}
f=-\frac{(x-x_0)D}{a(x)} .
\label{f}
\end{equation}
Too much indium makes the free layer larger than the substrate, and the substrate compresses it. Too little indium puts it in tension.

To find the permitted range of $x$, first solve \eqref{fdef} for the lattice constant, $a(x)=a_{\mathrm{InP}}/(1+f)$. Putting this into \eqref{f} gives
\begin{equation}
x-x_0=-\frac{f\,a(x)}{D}=-\frac{a_{\mathrm{InP}}}{D}\,\frac{f}{1+f}
\approx-\frac{a_{\mathrm{InP}}}{D}\,f .
\end{equation}
The last step drops a relative correction of size $|f|$. For $|f|=10^{-3}$,
\begin{equation}
|x-x_0|\approx\frac{10^{-3}\times0.58687\ \mathrm{nm}}{0.04050\ \mathrm{nm}}=0.0145 .
\label{window}
\end{equation}
Solving \eqref{fdef} numerically for $f=\pm10^{-3}$ places the limits of the composition at 0.5174 and 0.5464. The linear formula misses each limit by only about $10^{-3}\times0.0145\approx1.5\times10^{-5}$, the correction dropped above.

The window is proportional to $1/D$. If the two end crystals had nearly equal lattice constants, composition would hardly affect the strain. The large difference between InAs and GaAs is what makes composition control necessary here.

Rounding to two decimals gives $x=0.53$, for which \eqref{vegard} yields $a=0.586795$ nm. Hence
\begin{equation}
f=\frac{0.58687-0.586795}{0.586795}=1.3\times10^{-4}.
\end{equation}
This is a slight tension, about one eighth of the permitted strain.

\subsection*{(d) The justified digits}

Write $P$, $I$ and $G$ for the lattice constants of InP, InAs and GaAs, so that $x_0=(P-G)/(I-G)$ and $D=I-G$. The derivatives are
\begin{align}
\frac{\partial x_0}{\partial P}&=\frac1D,\\
\frac{\partial x_0}{\partial I}&=-\frac{P-G}{D^2}=-\frac{x_0}{D},\\
\frac{\partial x_0}{\partial G}&=-\frac1D+\frac{P-G}{D^2}=-\frac{1-x_0}{D}.
\end{align}
In the third line $G$ occurs in both numerator and denominator, which gives the two terms. If each constant may be wrong by $e$, the worst case to first order is the sum of the sizes:
\begin{equation}
|\delta x_0|=\frac{e}{D}\left[1+x_0+(1-x_0)\right]=\frac{2e}{D}
=\frac{0.0002\ \mathrm{nm}}{0.04050\ \mathrm{nm}}=0.0049 .
\end{equation}
The data thus support $x_0=0.532\pm0.005$, and two decimals are a sensible statement: $x_0\approx0.53$. The fourth decimal in \eqref{x0} serves the arithmetic only. The distance from 0.53 to 0.5319 is smaller than the possible error, so data of this accuracy do not even settle whether a layer with $x=0.53$ is in tension or compression.

\subsection*{Beside real channels}

The composition with about 53 per cent indium is the usual lattice-matched channel material on InP. Transistors on InP also use channels with more indium, deliberately strained and kept thin enough to remain coherent. They give up the condition $a(x)=a_{\mathrm{InP}}$. By \eqref{window}, each 0.0145 of extra indium costs about $10^{-3}$ of compression. A channel with $x=0.70$ exceeds $x_0$ by 0.168. Its unstrained lattice constant is $a(0.70)=0.5937$ nm, so \eqref{f} gives a compression of about 0.011, more than ten times the limit chosen in part (c). Equation \eqref{f} still gives this strain while the layer is coherent. Once dislocations relax the layer, $f$ is still the misfit between the free crystals but no longer the strain in the layer.

\section*{Variation 1: matching at the growth temperature}

\textbf{Question.} The layer is grown at 900 K. Which fraction matches there? Take constant linear expansion coefficients $k$ of $4.5$, $5.7$ and $4.6\times10^{-6}\ \mathrm{K}^{-1}$ for InAs, GaAs and InP. These are rough typical values.

\textbf{Solution.} Each lattice constant grows by the factor $1+k\,\Delta T$, with $\Delta T=600$ K. Apply Vegard's law to the heated crystals at fixed $x_0$. The alloy lattice constant then grows by
\begin{equation}
\left[x_0I k_{\mathrm{InAs}}+(1-x_0)Gk_{\mathrm{GaAs}}\right]\Delta T
\equiv P\,k_{\mathrm{alloy}}\,\Delta T .
\end{equation}
The factor $P$ appears because the alloy at $x_0$ has lattice constant $P$ at 300 K. Numerically,
\begin{equation}
k_{\mathrm{alloy}}=\frac{0.5319\times0.60583\times4.5+0.4681\times0.56533\times5.7}{0.58687}\times10^{-6}\ \mathrm{K}^{-1}
=5.04\times10^{-6}\ \mathrm{K}^{-1}.
\end{equation}
The alloy expands more than InP. A change $\delta x$ of composition must make up the difference. It changes the alloy lattice constant by $D\,\delta x$ to first order, so
\begin{equation}
\delta x=\frac{P\,(k_{\mathrm{InP}}-k_{\mathrm{alloy}})\,\Delta T}{D}
=\frac{0.58687\times(-0.44\times10^{-6})\times600}{0.04050}=-0.0038 .
\end{equation}
Matching the three heated lattice constants directly gives $x=0.5280$, a shift of $-0.0039$. The small discrepancy arises because $D$ itself shrinks by 0.7 per cent on heating.

A layer matched at 300 K has a misfit of $-2.6\times10^{-4}$ at 900 K: it is slightly compressed during growth. For these coefficients the thermal shift is comparable with the data error in part (d) and well inside the window of part (c). It rests on a small difference of rough numbers: if each coefficient may be wrong by $0.2\times10^{-6}\ \mathrm{K}^{-1}$, the shift lies anywhere between $-0.0004$ and $-0.0074$.

\section*{Variation 2: is the straight line justified?}

\textbf{Question.} InAs is softer than GaAs. In which direction should this bend the line $a(x)$, and how large might the effect be?

\textbf{Solution.} For the direction, suppose that every part of the alloy is forced to one common lattice constant $a$. Let InAs-like and GaAs-like parts resist this with spring constants $c_I$ and $c_G$:
\begin{equation}
E(a)=\tfrac12xc_I(a-I)^2+\tfrac12(1-x)c_G(a-G)^2 .
\end{equation}
Setting $dE/da=0$ gives
\begin{equation}
a=\frac{xc_II+(1-x)c_GG}{xc_I+(1-x)c_G}.
\end{equation}
Subtract $xI+(1-x)G$ and bring everything over the common denominator. In the numerator the coefficient of $I$ is
\begin{equation}
x\left[c_I-xc_I-(1-x)c_G\right]=-x(1-x)(c_G-c_I),
\end{equation}
and the coefficient of $G$ is the opposite of this. Therefore
\begin{equation}
a-\left[xI+(1-x)G\right]=-\frac{x(1-x)(c_G-c_I)\,D}{xc_I+(1-x)c_G}.
\end{equation}
In this picture equal stiffness gives Vegard's law. A stiffer GaAs pulls the alloy below the line, and more indium is then needed to match InP.

For the size, let the atoms move individually. The Keating model assigns the energy
\begin{equation}
E=\sum_{\mathrm{bonds}}\frac{3\alpha}{8d^2}\left(r^2-d^2\right)^2
+\sum_{\mathrm{angles}}\frac{3\beta}{8d_1d_2}\left(\mathbf r_1\cdot\mathbf r_2+\frac{d_1d_2}{3}\right)^2
\end{equation}
to bonds $\mathbf r$ with natural lengths $d$. Rough force constants are $\alpha=35$ and $41$ N/m, and $\beta=5.5$ and $9$ N/m, for In--As and Ga--As respectively; an angle between unlike bonds takes the mean $\beta$. Periodic crystals of 216 atoms, with In and Ga placed at random, were relaxed in all atomic positions and in the cubic lattice constant. Five crystals were used at each of three compositions.

At $x=0.5278$ the relaxed lattice constant is 0.5855 nm, against 0.5867 nm from Vegard's law. The alloy lies below the line, as the spring picture suggests. Unequal stiffness is only part of the cause, however. The Keating energy is not quadratic in the displacements of the atoms, and in this model the relaxed crystal lies below the line even when both kinds of bond have equal force constants. With $\alpha=38$ and $\beta=7.25$ N/m for both, it lies 0.0006 nm below, about half of the full deviation, and this part falls as the square of the difference of the natural bond lengths. The model crystal fits InP at $x\approx0.56$, about 0.03 above $x_0$. This shift is twice the window in \eqref{window} and larger than the other effects estimated here.

It should not be added to $x_0$ as a correction. The usual matched composition, near 0.53, is closer to Vegard's law than to this model, which has rough force constants and omits electronic structure, charge transfer, long-range Coulomb forces and clustering of the cations. The comparison does show that the straight line is not guaranteed by elasticity.

Nor does a single lattice constant mean a single bond length. In the model alloy the mean In--As bond is 0.2599 nm long and the mean Ga--As bond 0.2468 nm, against 0.2623 and 0.2448 nm in the pure crystals. About three quarters of the natural difference survives. Vegard's law describes the average spacing of the lattice, not the length of each bond. The input data and the main results are collected in the numerical output below.

\section*{Computed values}
\begin{verbatim}
InAs lattice constant, input, 300 K: 0.60583 nm
GaAs lattice constant, input, 300 K: 0.56533 nm
InP lattice constant, input, 300 K: 0.58687 nm
a_InP - a_GaAs: 0.02154 nm
a_InAs - a_GaAs: 0.04050 nm
matched indium fraction x0: 0.5319 (no unit)
matched gallium fraction 1-x0: 0.4681 (no unit)
Vegard lattice constant at x=0.53: 0.586795 nm
misfit at x=0.53: 1.28e-04 (no unit)
permitted misfit, chosen: 1.0e-03 (no unit)
composition window, plus or minus: 0.0145 (no unit)
root for tension limit: x = 0.5174 (no unit)
root for compression limit: x = 0.5464 (no unit)
assumed error of each lattice constant: 0.0001 nm
worst error of x0, linear formula: 0.0049 (no unit)
worst error of x0, all corners: 0.0049 (no unit)
expansion coefficient InAs, rough: 4.5e-06 1/K
expansion coefficient GaAs, rough: 5.7e-06 1/K
expansion coefficient InP, rough: 4.6e-06 1/K
expansion coefficient of alloy at x0: 5.04e-06 1/K
room and growth temperature: 300, 900 K
matched fraction at growth temperature: 0.5280 (no unit)
thermal shift of x, direct match: -0.0039 (no unit)
thermal shift of x, linear formula: -0.0038 (no unit)
misfit at growth temperature for x0: -2.64e-04 (no unit)
Keating stretch In-As, Ga-As, rough: 35.0, 41.0 N/m
Keating bend In-As, Ga-As, rough: 5.5, 9.0 N/m
Keating GaAs bulk modulus, curvature: 77.83 GPa
Keating GaAs bulk modulus, formula: 77.83 GPa
atoms per crystal: 216; crystals per fraction: 5
x=0.4722: relaxed a 0.58323 nm, spread 0.00001 nm, Vegard 0.58445 nm
x=0.5278: relaxed a 0.58550 nm, spread 0.00000 nm, Vegard 0.58671 nm
x=0.5833: relaxed a 0.58776 nm, spread 0.00002 nm, Vegard 0.58896 nm
matched fraction, relaxed crystals: 0.561 (no unit)
its distance from x0: +0.030 (no unit)
bond In-As: pure 0.2623 nm, in alloy 0.2599 nm
bond Ga-As: pure 0.2448 nm, in alloy 0.2468 nm
share of bond-length difference kept: 0.75 (no unit)
\end{verbatim}
